\section*{Scanning-gate transmission map of a disordered ribbon by rank-one Dyson updates}

\section*{Problem}

A ribbon consists of $L$ slices with $W$ sites each, $N=LW$ sites in all, on a square lattice of spacing $a_0$. The site energy is $4h$ plus a random potential, and the nearest-neighbour hopping is $-h$, with $h=\hbar^2/(2m^*a_0^2)$. Clean leads of the same width are attached to slice $1$ (left) and slice $L$ (right). With retarded self-energies $\Sigma_L,\Sigma_R$, define
\begin{equation}
G=(E-H-\Sigma_L-\Sigma_R)^{-1},\qquad \Gamma_{L,R}=i(\Sigma_{L,R}-\Sigma_{L,R}^\dagger),
\end{equation}
and the transmission per spin $T_0=\mathrm{Tr}[\Gamma_L G\,\Gamma_R G^\dagger]$. The electrons are phase coherent and do not interact beyond a fixed potential.

A scanning tip adds the real energy $V$ to one site $r$, so that $H'=H+V|r\rangle\langle r|$. The leads do not change.

\begin{enumerate}
\item Find $\Delta T(r)=T'(r)-T_0$ for any $V$ in terms of tip-free quantities.
\item Give a recursive scheme that supplies these quantities for all $N$ sites at the cost of a few sweeps through the ribbon.
\item Evaluate the map for $m^*=0.067\,m_e$, $a_0=4$ nm, $W=19$, $L=29$, $E=11$ meV, site disorder uniform over a range of 30 meV, and $V=60$ meV. Judge how far the result can be trusted for a real device.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Write the Dyson equation for $G'$ and project it on $\langle r|$ from the left. A single scalar equation remains.
\item Closed lead modes do not contribute to $\Gamma$. Factor $\Gamma=ww^\dagger$ with one column per open mode, and follow the small matrix $t=w_L^\dagger Gw_R$ instead of $G$.
\item The map needs the diagonal element $G_{rr}$ and the propagation from $r$ to each lead. The other elements of $G$ are not needed.
\item Eliminate slices from the left up to slice $j$, and from the right down to slice $j$. What is left is a $W\times W$ problem.
\end{enumerate}

\section*{Solution}

\subsection*{1. The update}

Since $G'^{-1}=G^{-1}-V|r\rangle\langle r|$, multiplying by $G$ from the left and $G'$ from the right gives
\begin{equation}
G'=G+G|r\rangle V\langle r|G'.
\label{dyson}
\end{equation}
Projection on $\langle r|$ gives $\langle r|G'=\langle r|G+G_{rr}V\langle r|G'$, hence $\langle r|G'=\langle r|G/(1-VG_{rr})$. Inserting this in (\ref{dyson}),
\begin{equation}
G'=G+\tau_r\,G|r\rangle\langle r|G,\qquad \tau_r=\frac{V}{1-VG_{rr}} .
\label{rankone}
\end{equation}
The number $\tau_r$ is the tip potential with all repeated scattering at $r$ summed.

With $\Gamma=ww^\dagger$, cyclic invariance of the trace gives $T_0=\mathrm{Tr}\,tt^\dagger$. Define the column $u_r=w_L^\dagger G|r\rangle$ and the row $v_r=\langle r|Gw_R$. Equation (\ref{rankone}), placed between $w_L^\dagger$ and $w_R$, reads $t'=t+\tau_r u_rv_r$. Therefore
\begin{align}
T'&=\mathrm{Tr}\big[(t+\tau_ru_rv_r)(t^\dagger+\tau_r^*v_r^\dagger u_r^\dagger)\big]\nonumber\\
&=T_0+\tau_r\,v_rt^\dagger u_r+\tau_r^*\,u_r^\dagger t\,v_r^\dagger+|\tau_r|^2(u_r^\dagger u_r)(v_rv_r^\dagger).
\end{align}
The second and third terms are complex conjugates of each other, so
\begin{equation}
\boxed{\Delta T(r)=2\,\mathrm{Re}[\tau_rc_r]+|\tau_r|^2a_rb_r}
\label{main}
\end{equation}
with
\begin{align}
a_r&=v_rv_r^\dagger=(G\Gamma_RG^\dagger)_{rr},\qquad
b_r=u_r^\dagger u_r=(G^\dagger\Gamma_LG)_{rr},\nonumber\\
c_r&=v_rt^\dagger u_r=(G\Gamma_RG^\dagger\Gamma_LG)_{rr}.
\end{align}
The first term of (\ref{main}) is interference between the wave scattered by the tip and the wave transmitted without it; it can have either sign. The second is the transmission carried by the scattered wave alone and is never negative. For a weak tip, $|VG_{rr}|\ll1$, one has $\tau_r\simeq V$, and the first-order change is $2V\,\mathrm{Re}\,c_r$. Where $\mathrm{Re}\,c_r$ vanishes, the change starts at order $V^2$. This happens at every site of a clean ribbon, whose open modes are already fully transmitted, so that $T_0$ is at its maximum.

\paragraph{When the denominator can vanish.} From $(G^\dagger)^{-1}-G^{-1}=\Sigma-\Sigma^\dagger=-i\Gamma$, with $\Sigma=\Sigma_L+\Sigma_R$ and $\Gamma=\Gamma_L+\Gamma_R$, multiplication by $G$ and $G^\dagger$ in either order gives
\begin{equation}
G-G^\dagger=-iG\Gamma G^\dagger=-iG^\dagger\Gamma G .
\label{spectral}
\end{equation}
The diagonal element yields $-2\,\mathrm{Im}\,G_{rr}\ge a_r$ and $-2\,\mathrm{Im}\,G_{rr}\ge b_r$. If an open mode reaches the site, $\mathrm{Im}\,G_{rr}\neq0$ and $1-VG_{rr}$ cannot vanish for real $V$. If $\mathrm{Im}\,G_{rr}=0$, then $u_r=v_r=0$ and $\Delta T=0$, except that (\ref{main}) is undefined when $VG_{rr}=1$, where the tip creates a bound state decoupled from the open modes.

\subsection*{2. All sites from three sets of inversions}

\paragraph{Leads.} The transverse modes $\chi_n(i)=\sqrt{2/(W+1)}\,\sin[n\pi i/(W+1)]$ decouple a clean lead into chains with site energy $\varepsilon_n=4h-2h\cos[n\pi/(W+1)]$. Define $k_n$ by $E-\varepsilon_n=-2h\cos k_n$. Adding one site to a half-infinite chain leaves its end Green function $g_n$ unchanged, so $1/g_n=E-\varepsilon_n-h^2g_n$. The solution is $g_n=-e^{ik_n}/h$, because
\begin{equation}
-2h\cos k_n+he^{ik_n}=-he^{-ik_n}=1/g_n .
\end{equation}
The retarded choice is $0<k_n<\pi$ for an open mode and $|e^{ik_n}|<1$ for a closed one. The self-energy of mode $n$ is $h^2g_n=-he^{ik_n}$. Its broadening is $\gamma_n=2h\sin k_n$ for open modes and zero for closed ones, whose self-energy is real. The columns of $w$ are $\chi_n\sqrt{\gamma_n}$.

\paragraph{Sweeps.} Let $h_j$ be the Hamiltonian of slice $j$, and $K=H_{j,j+1}$ the coupling to the next slice (here $K=-h$ times the unit matrix). Let $B_j=E-h_j$, with $\Sigma_L$ subtracted in slice $1$ and $\Sigma_R$ in slice $L$. Column $j$ of $G$ has blocks $x_i=G_{ij}$ that obey
\begin{equation}
B_ix_i-K^\dagger x_{i-1}-Kx_{i+1}=\delta_{ij},\qquad x_0=x_{L+1}=0 .
\end{equation}
For $i<j$, start at $i=1$: $x_1=B_1^{-1}Kx_2$. Substituting upward gives $x_i=g^L_iKx_{i+1}$, and the same elimination from the right end gives $x_i=g^R_iK^\dagger x_{i-1}$ for $i>j$, with
\begin{equation}
g^L_i=(B_i-K^\dagger g^L_{i-1}K)^{-1},\qquad g^R_i=(B_i-Kg^R_{i+1}K^\dagger)^{-1},
\end{equation}
where $g^L_0=g^R_{L+1}=0$. The equation for $i=j$ then gives
\begin{equation}
G_{jj}=(B_j-K^\dagger g^L_{j-1}K-Kg^R_{j+1}K^\dagger)^{-1}.
\label{diag}
\end{equation}
Its diagonal holds $G_{rr}$ for the $W$ sites of the slice.

The chain $x_1=g^L_1Kx_2=g^L_1Kg^L_2Kx_3=\dots$ gives $w_L^\dagger G_{1j}=p_jG_{jj}$, where
\begin{equation}
p_1=w_L^\dagger,\qquad p_{j+1}=p_j\,g^L_jK .
\end{equation}
The row equations, from $G\,G^{-1}=1$, give in the same way $G_{ji}=G_{j,i-1}Kg^R_i$ for $i>j$, so $G_{jL}w_R=G_{jj}q_j$ with
\begin{equation}
q_L=w_R,\qquad q_j=Kg^R_{j+1}q_{j+1}.
\end{equation}
The columns of $p_jG_{jj}$ are the vectors $u_r$, the rows of $G_{jj}q_j$ are the vectors $v_r$, and $t=p_LG_{LL}w_R$.

\paragraph{Cost.} The scheme inverts $g^L_j$ for $L-1$ slices, $g^R_j$ for $L-1$ slices and $G_{jj}$ for $L$ slices: $3L-2$ matrices of size $W$, with work of order $LW^3$. With $M$ open modes, each tip position then takes of order $M^2$ operations, and a new $V$ needs no further inversion. A fresh sweep per tip position needs $NL$ inversions. There is an intermediate scheme: since $t'=p_jG'_{jj}q_j$, stored sweeps allow one new inversion of (\ref{diag}) per position, $2(L-1)+N$ in total. The rank-one formula removes the $N$ as well.

\subsection*{3. The worked map}

\paragraph{Setting.} The hopping is $h=35.54$ meV and the hard-wall width is $(W+1)a_0=80$ nm. Mode $n$ opens at $\varepsilon_n-2h=2h[1-\cos(n\pi/20)]$, which is $7.7$ meV for $n=3$ and $13.6$ meV for $n=4$. At 11 meV there are three open modes. For this one disorder configuration $T_0=2.203$, and with two spins the conductance is $(2e^2/h_{\rm P})T_0=170.7\ \mu$S, where $h_{\rm P}$ is Planck's constant.

The map of 551 positions takes $3\cdot29-2=85$ slice inversions. Fresh sweeps take $551\cdot29=15\,979$, and the intermediate scheme $56+551=607$. The fresh sweeps were carried out for all 551 positions, and they agree with (\ref{main}) to better than $10^{-9}$ in $\Delta T$.

\paragraph{One site by hand.} The largest $|\Delta T|$ occurs at $x=20$ nm, $y=12$ nm, with $x=ja_0$ and $y=ia_0$ for site $i$ of slice $j$. The stored data there are
\begin{align}
G_{rr}&=(-0.014954-0.010952\,i)\ \mathrm{meV}^{-1},\nonumber\\
c_r&=(-0.003463-0.008500\,i)\ \mathrm{meV}^{-1},\nonumber\\
a_r&=0.010194\ \mathrm{meV}^{-1},\qquad b_r=0.011710\ \mathrm{meV}^{-1}.
\end{align}
Here $a_r+b_r=0.021904\ \mathrm{meV}^{-1}=-2\,\mathrm{Im}\,G_{rr}$, an equality that holds without a magnetic field (Variation B). Next,
\begin{align}
1-VG_{rr}&=1+60(0.014954+0.010952\,i)=1.8972+0.6571\,i,\nonumber\\
\tau_r&=\frac{60\,(1.8972-0.6571\,i)}{1.8972^2+0.6571^2}=(28.24-9.78\,i)\ \mathrm{meV}.
\end{align}
The two terms of (\ref{main}) are
\begin{align}
2\,\mathrm{Re}[\tau_rc_r]&=2\,[28.24(-0.003463)-9.78(0.008500)]=-0.362,\nonumber\\
|\tau_r|^2a_rb_r&=893\times0.010194\times0.011710=+0.107 .
\end{align}
Thus $\Delta T=-0.255$, a conductance change of $-19.8\ \mu$S. First order in $V$ would give $2(60)(-0.003463)=-0.416$. Its failure is expected, since $|VG_{rr}|\approx1.1$ is not small. Over the whole map the first-order formula has an rms error of $0.063$, to be compared with an rms $\Delta T$ of $0.081$.

\paragraph{The map.} On the 4 nm lattice, values run from $-0.255$ to $+0.219$, the maximum lying at $x=36$ nm, $y=40$ nm. The mean is $-0.020$, and 239 of the 551 sites have $\Delta T>0$. A repulsive tip thus raises the transmission at many positions: it changes the interference in an already disordered ribbon as well as blocking current.

\paragraph{Comparison with a real device.} The mass is that of electrons in GaAs, and the density that goes with 11 meV in a wide layer, $3.1\times10^{11}\ \mathrm{cm}^{-2}$, is ordinary for a GaAs heterostructure. The disorder is not: 30 meV, uncorrelated from one 4 nm cell to the next, is much stronger and rougher than in clean heterostructures, where the potential is smooth. The tip is the least realistic part. Real tips act over tens of nanometres or more: at a distance $d$ from the gas, the component of the tip potential with wave number $q$ is weakened by $e^{-qd}$, so detail much finer than $d$ is lost. The gas also screens the tip. In the Thomas--Fermi approximation a two-dimensional gas with density of states $m^*/\pi\hbar^2$ multiplies each component by $q/(q+q_s)$, where $1/q_s=2\pi\epsilon\hbar^2/(m^*e^2)$ is about 5 nm for a rough dielectric constant of 13. This weakens the long waves most. Here $V$ stands for the total, screened potential.

The effect of width was computed at 11 tip positions on the centre line, $x=40$ to 80 nm, with everything else fixed. The one-site tip gives an rms $\Delta T$ of $0.106$. A Gaussian tip of standard deviation 12 nm with the same integrated strength, hence a peak of 1.06 meV, gives $0.019$. Raising its peak to 5.5 meV, half the Fermi energy, gives $0.20$. On a 2 nm lattice these two values become $0.048$ and $0.057$, and a 1 nm lattice, used at six of the positions, gives $0.052$ and $0.070$. The 4 nm values for the broad tip thus differ from the 1 nm values by a factor of two to three, the first being too small and the second too large, so they exaggerate the effect of its height. On all three lattices the broad tip of equal integrated strength gives a weaker response than the one-site tip. The one-site map is therefore not a forecast of a measured image. Nor can it be summed over the profile of a broad tip, because $\Delta T$ is not linear in $V$. For a broad tip that is weak enough, the quantity to sum is the first-order response $2\,\mathrm{Re}\,c_r$, weighted with the tip potential at each site. On the 4 nm lattice, the 12 nm Gaussian follows this sum with an rms error of about 3\% of the signal when its peak is 0.1 meV. At 1.06 meV the error is about a third (16\% on a 2 nm lattice), and at 5.5 meV the sum fails on both lattices.

Two other effects were computed for the one-site tip. Averaging over energy with the derivative of the Fermi function at 4.2 K ($k_BT=0.36$ meV, chemical potential fixed) changes the 4 nm map by $0.013$ rms, 16\% of its zero-temperature rms, and moves $T_0$ to $2.26$. This can understate the effect: at 21 tip positions spread across the ribbon the change is $0.014$ rms on the 4 nm lattice but $0.050$ on a 2 nm lattice, about 40\% of the signal there. Over the whole 2 nm map it is $0.033$ rms, about 35\% of the signal. The lattice spacing also changes the zero-temperature result. With the site potentials interpolated bilinearly and then held fixed, spacings of 4, 2 and 1 nm give $T_0=2.20$, $2.39$ and $2.43$. For six tip positions on the centre line, $\Delta T$ shifts by $0.054$ rms from 4 to 2 nm and by $0.017$ from 2 to 1 nm, against an rms signal of about $0.11$. At the site worked by hand, spacings of 4, 2 and 1 nm give $\Delta T=-0.255$, $-0.268$ and $-0.265$, a shift of about $0.01$. Other sites are less favourable: at the maximum of the map the same spacings give $+0.219$, $+0.139$ and $+0.097$. Over the whole map the shift is $0.037$ rms from 4 to 2 nm and $0.009$ rms from 2 to 1 nm. These finer-lattice values also depend on how the site potentials are continued between the 4 nm points. If each 4 nm cell holds a constant potential instead, the 1 nm lattice gives $T_0=2.37$ and $+0.150$ at the maximum of the map, while the site worked by hand stays at $-0.265$. The 4 nm map solves its lattice problem to numerical precision, but describes the continuum ribbon only roughly. Loss of phase coherence and rearrangement of the electrons as the tip moves are left out and have not been sized.

\section*{Variation A: any tip strength, and a bound}

\emph{Reuse the stored data for other $V$, including a tip that removes the site. How large can $|\Delta T|$ become?}

For $V\to\pm\infty$, $\tau_r\to-1/G_{rr}$, and
\begin{equation}
\Delta T_\infty=-2\,\mathrm{Re}\frac{c_r}{G_{rr}}+\frac{a_rb_r}{|G_{rr}|^2}.
\end{equation}
Then $\langle r|G'=\langle r|G/(1-VG_{rr})\to0$: no amplitude reaches the site, which is the same as deleting it. At the site treated above, the 4 nm lattice gives $\Delta T=-0.093$, $-0.255$, $-0.410$ and $-0.496$ for $V=15$, $60$, $240$ meV and $\infty$. The attractive tip $V=-60$ meV gives $-0.447$, more than the repulsive one of equal size. The sign of $V$ enters $\tau_r$ twice. In the numerator it reverses the first-order term, which would be $+0.416$ for $-60$ meV. In the denominator, $\mathrm{Re}\,G_{rr}<0$ makes $|1-VG_{rr}|=0.67$ for $-60$ meV and $2.01$ for $+60$ meV, so $|\tau_r|$ is three times larger for the attractive tip. There $\tau_r=(-13.9-89.1\,i)$ meV is mostly imaginary, so the interference term is set by $\mathrm{Im}\,c_r$ and is negative in spite of the reversed first-order term. Both terms of (\ref{main}) grow in magnitude, to $-1.42$ and $+0.97$, and they cancel in large part.

These numbers illustrate the formula on the 4 nm lattice, and not all of them carry over to a continuum ribbon. With the disorder and the tip interpolated on lattices of 2 and 1 nm, as in Section 3, $V=-60$ meV gives $-0.006$ and $+0.026$ instead of $-0.447$, and $V=240$ meV gives $-0.512$ and $-0.530$ instead of $-0.410$. At this site the strong effect of the attractive tip is thus a property of the coarse lattice. Elsewhere part of it survives: over 35 sites spread across the ribbon, $V=-60$ meV gives an rms $\Delta T$ of $0.35$, $0.19$ and $0.18$ on lattices of 4, 2 and 1 nm, against $0.09$, $0.11$ and $0.11$ for $V=60$ meV. Deleting a single site is a lattice operation.

For the bound, let $w=(w_L,w_R)$ and $S=1-iw^\dagger Gw$. Then
\begin{equation}
S^\dagger S=1-iw^\dagger(G-G^\dagger)w+w^\dagger G^\dagger\Gamma Gw=1
\end{equation}
by (\ref{spectral}). Up to a factor $-i$, $t$ is a block of this unitary matrix, so its singular values $\sigma_1\ge\sigma_2\ge\dots$ do not exceed 1. The same holds for the values $\sigma'_i$ of $t'$.

Consider the vectors orthogonal to the first $i-1$ right singular vectors of $t$ and also annihilated by $v_r$. These are at most $i$ conditions. On this space $t'=t$, and $t$ stretches no vector by more than $\sigma_i$. The min--max principle then gives $\sigma'_{i+1}\le\sigma_i$, and
\begin{equation}
T'=\sigma_1'^2+\sum_{i\ge1}\sigma_{i+1}'^2\le1+T_0 .
\end{equation}
Exchanging $t$ and $t'$ gives $T_0\le1+T'$, so $|\Delta T|\le1$ per spin, however many modes are open. In the example, a scan over all sites and both signs of $V$, from 5 to 5000 meV in magnitude, gives a largest $|\Delta T|$ of about $0.90$ on the 4 nm lattice, reached by an attractive tip of about $-92$ meV at $x=92$ nm, $y=28$ nm.

A clean single-mode chain attains the bound. There $G_{jl}=-ie^{ik|j-l|}/\gamma$ with $\gamma=2h\sin k$, so $a_r=b_r=1/\gamma$ and $c_r=-i/\gamma$. For $V\to\infty$, $\tau_r=-i\gamma$, and $\Delta T=-2+1=-1$: the cut chain transmits nothing.

\section*{Variation B: a magnetic field}

\emph{Put a perpendicular field $B$ on the disordered region, with field-free leads. What changes?}

The field enters through phases, $K=-h\,\mathrm{diag}(e^{i\phi i})$, with $\phi$ the phase per plaquette. The derivations of (\ref{main}) and of the sweeps kept $K$ and $K^\dagger$ apart and never used $G=G^T$, so both stand unchanged.

The meaning of $b_r$ does change. Since $H(-B)=H(B)^T$ and the lead self-energies are symmetric, $G(-B)=G(B)^T$. A diagonal element is unaffected by transposition, and $\Gamma_L$ is symmetric, so
\begin{equation}
b_r(B)=(G^T\Gamma_LG^*)_{rr}=\big(G(-B)\,\Gamma_L\,G(-B)^\dagger\big)_{rr}.
\end{equation}
Up to a factor $2\pi$, this is the density at $r$ of states injected from the left at the \emph{reversed} field. At $B=0$ it is the ordinary left-injected density, and (\ref{spectral}) becomes $a_r+b_r=-2\,\mathrm{Im}\,G_{rr}$, as found above. At $B\neq0$ one may not obtain $b_r$ as $-2\,\mathrm{Im}\,G_{rr}-a_r$.

The map itself is still even in $B$. Transposing the trace for $T$ gives $T_{L\leftarrow R}(B)=T_{R\leftarrow L}(-B)$. Unitarity of $S$, applied to the rows and to the columns that belong to the left lead, gives $T_{L\leftarrow R}=T_{R\leftarrow L}$ at the same field. Hence $T(B)=T(-B)$, with the tip and without it, and so $\Delta T(r)$ is the same for both field directions.

\section*{Numbers as computed}
\begin{verbatim}
effective mass 0.067 m_e, spacing 4.0 nm, hopping 35.541 meV
slices 29, sites per slice 19, tip positions 551
hard-wall width 80 nm
Fermi energy 11.0 meV, disorder range 30.0 meV, tip 60.0 meV
Fermi wavelength 45.2 nm, density 3.08e+11 cm^-2 (continuum)
open modes 3, T0 = 2.20293, conductance 170.68 uS
slice inversions: map 85, brute force 15979
largest map difference from brute force below 1e-9: True
dT map, columns x (nm): [12, 28, 44, 60, 76, 92, 108]
  y = 16 nm: -0.0871 -0.0406 -0.0237 -0.0724 +0.1551 -0.2234 +0.0294
  y = 28 nm: -0.0552 +0.0325 -0.0495 -0.0395 +0.0488 -0.1692 -0.0292
  y = 40 nm: -0.0264 -0.0033 +0.0457 -0.0852 +0.0977 -0.1911 +0.0398
  y = 52 nm: +0.0856 -0.1344 -0.0085 +0.0394 -0.1042 -0.0723 +0.0934
  y = 64 nm: -0.0742 -0.0850 -0.0315 +0.0181 +0.0020 -0.1193 +0.0457
map minimum dT = -0.25523 at x = 20 nm, y = 12 nm
map maximum dT = +0.21931 at x = 36 nm, y = 40 nm
map mean -0.02029, rms 0.08144
sites with dT > 0: 239
most sensitive site: x = 20 nm, y = 12 nm
  G_rr = -0.014954 -0.010952i 1/meV
  a = 0.010194, b = 0.011710 1/meV
  c = -0.003463 -0.008500i 1/meV
  1 - V G_rr = +1.89723 +0.65712i
  tau = +28.2375 -9.7803i meV
  interference term -0.36183
  quadratic term +0.10660
  dT = -0.25523, conductance change -19.78 uS
  first-order dT = -0.41554
  same site, V = -60.0 meV: dT = -0.44724
  same site, V = 15.0 meV: dT = -0.09320
  same site, V = 240.0 meV: dT = -0.41035
  same site, V = inf meV: dT = -0.49593
rms error of first-order map 0.06326
largest |dT| for |V| from 5 to 5000 meV: 0.8944
temperature 4.2 K, kT = 0.3619 meV, thermal T0 = 2.25764
thermal map rms 0.07389, rms difference from 0 K map 0.01301
centre line 40-80 nm, one-site tip: rms dT 0.10631
  Gaussian sigma 12.0 nm, equal strength, peak 1.061 meV: rms dT 0.01942
  rms difference from one-site tip 0.10118
  Gaussian sigma 12.0 nm, peak 5.5 meV: rms dT 0.20058
T0 at spacing 4, 2, 1 nm: 2.20293 2.38677 2.43433
rms dT on 6 line points, 4, 2, 1 nm: 0.11454 0.11860 0.11153
rms dT shift 4 to 2 nm 0.05415, 2 to 1 nm 0.01672
screening length (rough dielectric constant 13.0) 5.13 nm
\end{verbatim}
